**Dipole-allowed levels of 4d⁹4f in Xe⁸⁺**

The program tests that three of the twenty 4d⁹4f levels have an electric-dipole matrix element with the 4d¹⁰ ¹S₀ ground level, and that in pure LS coupling ¹P₁ alone has one. F and G are the direct and exchange Slater integrals, zeta the spin-orbit constants, R the radial integral ⟨4d|r|4f⟩, and S the line strength without e². Ten-electron determinants, with angular integrals from quadrature, are diagonalized and compared with the closed term energies and the three-state spin-orbit matrix. The program also asserts the level count for each J, the strengths in the LS and jj limits, and the decay rate of the strong line by integration over photon directions. For round model parameters, the output puts 99.70 % of the strength in a line at 12.0 nm and the rest in lines at 14.7 and 15.3 nm. Adding 4d⁹5p with rough parameters gives six bright levels, all with J=1, and changes the strength of the strong line by about 10 %.

## Check in Python

```python
"""Dipole decay of the 4d^9 4f levels of palladium-like xenon, Xe8+.

Result under test: of 20 levels only the three with J=1 have an electric-dipole
matrix element with 4d^10 1S0; in pure LS coupling only 1P1 has one.
F, G: direct and exchange Slater integrals (eV); zeta: spin-orbit constants (eV);
R: radial dipole integral <4d|r|4f>; S: line strength without the factor e^2.
The ten-electron determinant calculation is independent of the LS formulas.
All material parameters are round model inputs, not computed xenon properties.
"""
from functools import lru_cache
from math import factorial, sqrt, pi
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import lpmv
from sympy.physics.wigner import wigner_3j, wigner_6j

average_4f = 85.0
F = {2: 10.0, 4: 6.0}
G = {1: 11.0, 3: 7.0, 5: 5.0}
zeta_d, zeta_f = 0.90, 0.03
radius_nm = 0.040
# Rough inputs used only to test sensitivity to assumed mixing with 4d^9 5p.
average_5p, zeta_p, radius_5p_nm = 76.0, 0.50, 0.015
radial = {
    ((2, 2), (2, 2)): {2: 9.0, 4: 6.0},
    ((2, 2), (3, 3)): F,
    ((2, 3), (2, 3)): G,
    ((1, 1), (2, 2)): {2: 5.0},
    ((1, 2), (1, 2)): {1: 1.5, 3: 1.5},
    ((1, 2), (2, 3)): {1: 3.0, 3: 2.0},
    ((1, 3), (2, 2)): {2: 3.0, 4: 2.0},
}

# Angular integrals from quadrature of spherical harmonics.
nodes, weights = np.polynomial.legendre.leggauss(24)


@lru_cache(None)
def theta_function(l, m):
    n = abs(m)
    norm = sqrt((2*l + 1)/2*factorial(l - n)/factorial(l + n))
    values = norm*lpmv(n, l, nodes)
    return values*(-1)**n if m < 0 else values


@lru_cache(None)
def angular(k, l1, m1, l2, m2):
    """Matrix element <l1 m1|C^k_(m1-m2)|l2 m2>."""
    q = m1 - m2
    if abs(q) > k:
        return 0.0
    product = theta_function(l1, m1)*theta_function(k, q)*theta_function(l2, m2)
    return float(sqrt(2/(2*k + 1))*np.sum(weights*product))


orbitals = [(l, m, s) for l in (2, 3, 1)
            for m in range(-l, l + 1) for s in (-0.5, 0.5)]
n_orb = len(orbitals)
ground = tuple(range(10))
determinants = [tuple(i for i in ground if i != hole) + (particle,)
                for particle in range(10, n_orb) for hole in ground]
n_4f = 140


def compare(bra, ket):
    only_bra = [i for i in bra if i not in ket]
    only_ket = [i for i in ket if i not in bra]
    moves = sum(bra.index(i) for i in only_bra)
    moves += sum(ket.index(i) for i in only_ket)
    return only_bra, only_ket, (-1)**moves


pairs = [(i, j, *compare(bra, ket)) for i, bra in enumerate(determinants)
         for j, ket in enumerate(determinants)]


def repulsion(a, b, c, d):
    a, b, c, d = (orbitals[i] for i in (a, b, c, d))
    if a[2] != c[2] or b[2] != d[2] or a[1] + b[1] != c[1] + d[1]:
        return 0.0
    first = tuple(sorted((a[0], c[0])))
    second = tuple(sorted((b[0], d[0])))
    table = radial.get(tuple(sorted((first, second))), {})
    return sum(value*angular(k, a[0], a[1], c[0], c[1])
               * angular(k, d[0], d[1], b[0], b[1]) for k, value in table.items())


def antisymmetric(a, b, c, d):
    return repulsion(a, b, c, d) - repulsion(a, b, d, c)


def one_body(matrix):
    result = np.zeros((len(determinants),)*2)
    for i, j, left, right, sign in pairs:
        if len(left) == 0:
            result[i, j] = sum(matrix[o, o] for o in determinants[i])
        elif len(left) == 1:
            result[i, j] = sign*matrix[left[0], right[0]]
    return result


coulomb = np.zeros((len(determinants),)*2)
for i, j, left, right, sign in pairs:
    if len(left) == 0:
        occupied = determinants[i]
        coulomb[i, j] = sum(antisymmetric(a, b, a, b)
                            for n, a in enumerate(occupied) for b in occupied[:n])
    elif len(left) == 1:
        common = [o for o in determinants[i] if o != left[0]]
        coulomb[i, j] = sign*sum(antisymmetric(left[0], o, right[0], o)
                                 for o in common)
    else:
        coulomb[i, j] = sign*antisymmetric(*left, *right)
assert np.allclose(coulomb, coulomb.T, atol=1e-10)
for block, center in ((slice(0, n_4f), average_4f), (slice(n_4f, None), average_5p)):
    part = coulomb[block, block]
    part += np.eye(len(part))*(center - np.trace(part)/len(part))

# One-particle angular momentum and spin-orbit operators.
index = {orbital: i for i, orbital in enumerate(orbitals)}
lz = np.diag([float(o[1]) for o in orbitals])
sz = np.diag([o[2] for o in orbitals])
lp, spin_up = np.zeros((n_orb, n_orb)), np.zeros((n_orb, n_orb))
for j, (l, m, s) in enumerate(orbitals):
    if m < l:
        lp[index[(l, m + 1, s)], j] = sqrt(l*(l + 1) - m*(m + 1))
    if s < 0:
        spin_up[index[(l, m, 0.5)], j] = 1.0
zeta_by_l = {1: zeta_p, 2: zeta_d, 3: zeta_f}
zeta_diag = np.diag([zeta_by_l[o[0]] for o in orbitals])
spin_orbit = one_body(zeta_diag @ (lz@sz + 0.5*(lp@spin_up.T + lp.T@spin_up)))
Lz, Lp, Sz, Sp = (one_body(op) for op in (lz, lp, sz, spin_up))


def square(up, z):
    return up.T@up + z@z + z


L2, S2, J2 = square(Lp, Lz), square(Sp, Sz), square(Lp + Sp, Lz + Sz)


def dipole_rows(ratio_5p):
    rows = np.zeros((3, len(determinants)))
    for j, det in enumerate(determinants):
        left, right, sign = compare(ground, det)
        a, b = orbitals[left[0]], orbitals[right[0]]
        q = a[1] - b[1]
        if a[2] == b[2] and abs(q) <= 1:
            scale = ratio_5p if b[0] == 1 else 1.0
            rows[q + 1, j] = sign*scale*angular(1, a[0], a[1], b[0], b[1])
    return rows


def find_levels(hamiltonian, dipole, total_j2):
    energy, vectors = np.linalg.eigh(hamiltonian)
    cuts = np.flatnonzero(np.diff(energy) > 1e-7) + 1
    result = []
    for group in np.split(np.arange(len(energy)), cuts):
        v = vectors[:, group]
        j_square = np.trace(v.T@total_j2@v)/len(group)
        j_value = (-1 + sqrt(max(0.0, 1 + 4*j_square)))/2
        result.append((float(energy[group].mean()), j_value,
                       float(np.sum((dipole@v)**2)), v))
    return result


b4 = slice(0, n_4f)
dipole = dipole_rows(radius_5p_nm/radius_nm)
D = dipole[:, b4]
for operator, value in ((L2, 2), (S2, 0), (J2, 2)):
    assert np.allclose(operator[b4, b4]@D.T, value*D.T, atol=1e-9)
assert max(abs(angular(1, 2, m, 2, n)) for m in range(-2, 3)
           for n in range(-2, 3)) < 1e-12

full = find_levels((coulomb + spin_orbit)[b4, b4], D, J2[b4, b4])
assert len(full) == 20
for energy, j_value, strength, vectors in full:
    assert abs(j_value - round(j_value)) < 1e-7
    assert vectors.shape[1] == 2*round(j_value) + 1
counts = [sum(round(x[1]) == j for x in full) for j in range(7)]
assert counts == [1, 3, 4, 4, 4, 3, 1]
bright = [x for x in full if x[2] > 1e-9]
assert len(bright) == 3 and all(round(x[1]) == 1 for x in bright)


# Closed LS expressions, using exact angular coefficients.
def reduced(k, l1, l2):
    return (-1)**l1*sp.sqrt((2*l1 + 1)*(2*l2 + 1))*wigner_3j(l1, k, l2, 0, 0, 0)


def direct_coefficient(k, L):
    return sp.simplify(-(-1)**(5 + L)*reduced(k, 2, 2)*reduced(k, 3, 3)
                       * wigner_6j(2, 3, L, 3, 2, k))


direct = {(k, L): direct_coefficient(k, L) for k in F for L in range(1, 6)}
exchange = {k: sp.simplify(2*reduced(k, 2, 3)**2/(2*k + 1)) for k in G}


def term_energy(L, spin, scale=1.0):
    mean_exchange = sum(float(exchange[k])*(2*k + 1)*G[k]/n_4f for k in G)
    shift = sum(float(direct[k, L])*F[k] for k in F) - mean_exchange
    if spin == 0 and L in G:
        shift += float(exchange[L])*G[L]
    return average_4f + scale*shift


predicted = np.sort([term_energy(L, spin) for L in range(1, 6) for spin in (0, 1)
                     for _ in range((2*L + 1)*(2*spin + 1))])
assert np.allclose(np.linalg.eigvalsh(coulomb[b4, b4]), predicted, atol=1e-8)
ls_levels = find_levels(coulomb[b4, b4], D, J2[b4, b4])
ls_bright = [x for x in ls_levels if x[2] > 1e-9]
assert len(ls_bright) == 1 and ls_bright[0][3].shape[1] == 3
assert abs(ls_bright[0][0] - term_energy(1, 0)) < 1e-8
total_strength = float(2*reduced(1, 2, 3)**2)
assert abs(ls_bright[0][2] - total_strength) < 1e-9

w12 = (zeta_d - 2*zeta_f)/sqrt(2)
w13 = zeta_d - zeta_f
w23 = (zeta_d + zeta_f)/sqrt(2)
so_three = np.array([[0, w12, w13], [w12, -zeta_d/2 - zeta_f, w23],
                     [w13, w23, -1.5*zeta_f]])


def three_state(scale=1.0):
    terms = [term_energy(1, 0, scale), term_energy(1, 1, scale),
             term_energy(2, 1, scale)]
    return np.linalg.eigh(np.diag(terms) + so_three)


energy, vectors = three_state()
shares = vectors[0]**2
assert np.allclose(energy, [x[0] for x in bright], atol=1e-8)
assert np.allclose(shares*total_strength, [x[2] for x in bright], atol=1e-8)
terms = [term_energy(1, 0), term_energy(1, 1), term_energy(2, 1)]
borrow = [(w12/(terms[0] - terms[1]))**2, (w13/(terms[0] - terms[2]))**2]
# First-order mixing omits coupling within the triplets and higher orders.
assert abs(sum(borrow)/sum(shares[:2]) - 1) < 0.15

jj = find_levels(spin_orbit[b4, b4], D, J2[b4, b4])
jj_share = np.array([x[2]/total_strength for x in jj])
assert np.allclose(jj_share, np.array([1, 20, 14, 0])/35, atol=1e-9)

# Wavelengths, oscillator strengths and spontaneous rates.
hc = const.h*const.c/const.e*1e9
omega = energy*const.e/const.hbar
radius = radius_nm*1e-9
strength = total_strength*shares*radius**2
oscillator = 2*const.m_e*omega*strength/(3*const.hbar)
rate = 4*const.alpha*omega**3*strength/(9*const.c**2)
upper = bright[-1][3][:, 0]
minus, zero, plus = D@upper*radius
vector = np.array([(minus - plus)/sqrt(2), 1j*(minus + plus)/sqrt(2), zero])
mu, wt = np.polynomial.legendre.leggauss(8)
photon_sum = 0.0
for u, weight in zip(mu, wt):
    for phi in np.arange(16)*2*pi/16:
        direction = np.array([sqrt(1 - u*u)*np.cos(phi),
                              sqrt(1 - u*u)*np.sin(phi), u])
        transverse = np.vdot(vector, vector).real - abs(direction@vector)**2
        photon_sum += weight*2*pi/16*transverse
direct_rate = const.alpha*omega[-1]**3*photon_sum/(2*pi*const.c**2)
assert abs(direct_rate/rate[-1] - 1) < 1e-8

# Configuration mixing, with either relative sign of the two dipoles.
ci_results = []
for relative_sign in (1, -1):
    ci_dipole = dipole_rows(relative_sign*radius_5p_nm/radius_nm)
    ci = find_levels(coulomb + spin_orbit, ci_dipole, J2)
    ci_bright = [x for x in ci if x[2] > 1e-9]
    assert len(ci_bright) == 6 and all(round(x[1]) == 1 for x in ci_bright)
    by_weight = sorted(ci_bright, key=lambda x: np.sum(x[3][:n_4f]**2))
    mostly_4f = sorted(by_weight[-3:], key=lambda x: x[0])
    ci_results.append((relative_sign, mostly_4f))

hyperfine = 1e-5
hyperfine_share = max(sum(shares[i]*(hyperfine/(x[0] - energy[i]))**2
                          for i in range(3))
                      for x in full if round(x[1]) in (0, 2))
m2_ratio = (energy[-1]*const.e/(2*const.m_e*const.c**2))**2
e3_ratio = (omega[-1]*radius/const.c)**4

print("Inputs: round model values, rough Xe8+ regime")
print(f"E_av = {average_4f:.1f} eV; R = {radius_nm:.3f} nm")
print("F2, F4 =", *[f"{x:.1f}" for x in F.values()], "eV")
print("G1, G3, G5 =", *[f"{x:.1f}" for x in G.values()], "eV")
print(f"zeta_d, zeta_f = {zeta_d:.2f}, {zeta_f:.2f} eV")
print(f"States: {n_4f}; levels: {len(full)}; E1-bright: {len(bright)}")
for j in range(7):
    print(f"J={j}, {counts[j]} level(s), eV:",
          *[f"{x[0]:.3f}" for x in full if round(x[1]) == j])
for L, name in ((1, "P"), (2, "D")):
    print(f"{name} direct coefficients F2, F4:", direct[2, L], direct[4, L])
print("Singlet exchange coefficients G1,G3,G5:", *exchange.values())
print("LS energies 1P,3P,3D (eV):", *[f"{x:.3f}" for x in terms])
print(f"LS bright levels: {len(ls_bright)}; S/R^2 = {ls_bright[0][2]:.3f}")
print(f"W12, W13, W23 = {w12:.4f}, {w13:.4f}, {w23:.4f} eV")
print("J=1 rows below run from low to high energy")
for i in range(3):
    print(f"Level {i+1}: {energy[i]:.3f} eV, {hc/energy[i]:.3f} nm")
    print("  weights 1P,3P,3D:", *[f"{x:.5f}" for x in vectors[:, i]**2])
    print(f"  S share={100*shares[i]:.4f}%, f={oscillator[i]:.5f}")
    print(f"  A={rate[i]:.4e} s^-1")
print("First-order shares 3P,3D (%):", *[f"{100*x:.4f}" for x in borrow])
print("jj shares (5/2,5/2),(5/2,7/2),(3/2,5/2):",
      *[f"{x:.5f}" for x in jj_share[:3]])
print(f"Strong line minus 13.5 nm: {hc/energy[-1]-13.5:.3f} nm")
for scale in (0.9, 1.1):
    e, v = three_state(scale)
    print(f"Slater x {scale:.1f}: {hc/e[-1]:.3f} nm, "
          f"weak share {100*np.sum(v[0,:2]**2):.4f}%")
print(f"5p model: E_av={average_5p:.1f} eV, zeta={zeta_p:.2f} eV")
print(f"  |<4d|r|5p>|={radius_5p_nm:.3f} nm")
print("  F2,G1,G3(4d,5p)=", radial[((1, 1), (2, 2))][2],
      *radial[((1, 2), (1, 2))].values(), "eV")
print("  mixing exchange R1,R3=", *radial[((1, 2), (2, 3))].values(), "eV")
print("  mixing direct R2,R4=", *radial[((1, 3), (2, 2))].values(), "eV")
for relative_sign, group in ci_results:
    print(f"5p dipole sign {relative_sign:+d}; three most 4f-like levels:")
    print("  E (eV):", *[f"{x[0]:.3f}" for x in group])
    print("  4f weight:", *[f"{np.sum(x[3][:n_4f]**2)/3:.4f}" for x in group])
    print("  S/(6R^2):", *[f"{x[2]/total_strength:.5f}" for x in group])
print(f"Bare scale factors, not rate ratios: M2/E1: {m2_ratio:.2e}; E3/E1: {e3_ratio:.2e}")
print(f"Hyperfine {hyperfine*1e6:.0f} ueV: incoherent rank-one dark share {hyperfine_share:.2e}")
print("success")
```

It prints:

```
Inputs: round model values, rough Xe8+ regime
E_av = 85.0 eV; R = 0.040 nm
F2, F4 = 10.0 6.0 eV
G1, G3, G5 = 11.0 7.0 5.0 eV
zeta_d, zeta_f = 0.90, 0.03 eV
States: 140; levels: 20; E1-bright: 3
J=0, 1 level(s), eV: 80.470
J=1, 3 level(s), eV: 80.824 84.596 103.487
J=2, 4 level(s), eV: 81.511 83.709 84.998 85.991
J=3, 4 level(s), eV: 83.791 84.995 86.776 87.979
J=4, 4 level(s), eV: 83.924 84.099 85.636 87.095
J=5, 3 level(s), eV: 82.858 84.623 85.999
J=6, 1 level(s), eV: 82.454
P direct coefficients F2, F4: -8/35 -2/21
D direct coefficients F2, F4: -2/35 1/7
Singlet exchange coefficients G1,G3,G5: 2 8/21 100/363
LS energies 1P,3P,3D (eV): 103.430 81.430 84.573
LS bright levels: 1; S/R^2 = 6.000
W12, W13, W23 = 0.5940, 0.8700, 0.6576 eV
J=1 rows below run from low to high energy
Level 1: 80.824 eV, 15.340 nm
  weights 1P,3P,3D: 0.00037 0.97059 0.02904
  S share=0.0374%, f=0.00254
  A=2.3962e+08 s^-1
Level 2: 84.596 eV, 14.656 nm
  weights 1P,3P,3D: 0.00258 0.02865 0.96877
  S share=0.2581%, f=0.01834
  A=1.8983e+09 s^-1
Level 3: 103.487 eV, 11.981 nm
  weights 1P,3P,3D: 0.99705 0.00077 0.00219
  S share=99.7045%, f=8.66619
  A=1.3424e+12 s^-1
First-order shares 3P,3D (%): 0.0729 0.2129
jj shares (5/2,5/2),(5/2,7/2),(3/2,5/2): 0.02857 0.57143 0.40000
Strong line minus 13.5 nm: -1.519 nm
Slater x 0.9: 12.197 nm, weak share 0.3657%
Slater x 1.1: 11.772 nm, weak share 0.2436%
5p model: E_av=76.0 eV, zeta=0.50 eV
  |<4d|r|5p>|=0.015 nm
  F2,G1,G3(4d,5p)= 5.0 1.5 1.5 eV
  mixing exchange R1,R3= 3.0 2.0 eV
  mixing direct R2,R4= 3.0 2.0 eV
5p dipole sign +1; three most 4f-like levels:
  E (eV): 80.909 84.618 104.139
  4f weight: 0.9839 0.9968 0.9766
  S/(6R^2): 0.00035 0.00280 1.06844
5p dipole sign -1; three most 4f-like levels:
  E (eV): 80.909 84.618 104.139
  4f weight: 0.9839 0.9968 0.9766
  S/(6R^2): 0.00043 0.00142 0.88380
Bare scale factors, not rate ratios: M2/E1: 1.03e-08; E3/E1: 1.94e-07
Hyperfine 10 ueV: incoherent rank-one dark share 1.89e-12
success
```
